**Bragg additivity and the mean excitation energy of a compound, for phosphorus in silicon–germanium**

The stopping power of a compound follows from the stopping cross sections of its elements in three steps. The first two, the sum over elements and the rule for mass stopping powers, hold for any form of the cross sections. The third uses the Bethe form and gives the mean excitation energy of the compound.

**Conventions**

E is the kinetic energy of the ion and x the length along its path. The stopping power −dE/dx is the mean energy lost per unit path at energy E, so it is positive. The index i labels the elements of the target.

- n_i is the number of atoms of element i in one formula unit.
- N_f is the number of formula units per volume, and N_i = n_i N_f is the number of atoms i per volume.
- Z_i is the atomic number and A_i the mass of one atom.
- S_i is the stopping cross section per atom, with the dimension energy × area.

For an alloy with silicon fraction 1 − g and germanium fraction g, one formula unit holds one atom on average: n_Si = 1 − g and n_Ge = g.

**Premises**

P1. The ion loses energy in separate encounters with single atoms, which are distributed at random along its path.

P2. An atom of element i has the same energy-loss cross section dσ_i/dT in the compound as in the pure element. Here T is the energy lost in one encounter. The integrals of dσ_i/dT and of T dσ_i/dT over T are finite.

P3 (for step 3). The ion is a bare nucleus of charge ze, much heavier than an electron and much faster than the electrons of the target. Its electronic stopping is described by the Bethe formula without shell and density corrections, and nuclear stopping is left out.

**Step 1: the stopping power is a sum over elements**

Take a slab of thickness dx. By P1, the probability of an encounter with an atom i that costs an energy between T and T + dT is, to first order in dx,

N_i (dσ_i/dT) dT dx.

Two encounters in the same slab have a probability of order dx² and drop out as dx → 0. The mean loss is each T multiplied by its probability, added over all T and all elements:

−dE = Σ_i N_i dx ∫ T (dσ_i/dT) dT.

With the definition S_i = ∫ T (dσ_i/dT) dT, division by dx gives Bragg additivity:

(1) −dE/dx = Σ_i N_i S_i.

All S_i are taken at the same ion energy E. By P2 they are the cross sections of the pure elements. A pure element with N_i⁰ atoms per volume therefore has the stopping power N_i⁰ S_i.

**Step 2: mass stopping powers add with weight fractions**

The density of the compound is ρ = Σ_i N_i A_i, and the weight fraction of element i is w_i = N_i A_i/ρ. Divide (1) by ρ, then multiply and divide each term by A_i:

(1/ρ)(−dE/dx) = Σ_i (N_i A_i/ρ)(S_i/A_i) = Σ_i w_i S_i/A_i.

The pure element has the density ρ_i⁰ = N_i⁰ A_i, so its mass stopping power is N_i⁰ S_i/(N_i⁰ A_i) = S_i/A_i. Hence

(2) (1/ρ)(−dE/dx) = Σ_i w_i [(1/ρ)(−dE/dx)]_i,

where the bracket belongs to the pure element i. The densities of the pure elements have cancelled.

**Step 3: the compound mean excitation energy**

Let m be the electron mass, v the ion speed, β = v/c and γ = 1/√(1 − β²). In SI units the Bethe formula for one atom is

S_i = K Z_i [ln(2mv²γ²/I_i) − β²], with K = 4πz²(e²/4πε₀)²/(mv²).

I_i is the mean excitation energy of element i. The term −β² can be moved into the logarithm by defining the energy

Q = 2mv²γ² exp(−β²).

This gives the shorter form

(3) S_i = K Z_i ln(Q/I_i).

K and Q depend on the ion and its speed, but not on the target element. Inserting (3) into (1) with N_i = n_i N_f yields

(4) −dE/dx = K N_f Σ_i n_i Z_i ln(Q/I_i).

Now describe the compound as a single medium. It has N_f Σ_i n_i Z_i electrons per volume, and its mean excitation energy I is defined by the same Bethe form:

(5) −dE/dx = K N_f (Σ_i n_i Z_i) ln(Q/I).

Equate (4) and (5), cancel K N_f, and divide by Σ_i n_i Z_i. With the electron fractions q_i = n_i Z_i/Σ_j n_j Z_j, this is

ln(Q/I) = Σ_i q_i ln(Q/I_i).

Write each logarithm as a difference, with all energies expressed in one common unit:

ln Q − ln I = (Σ_i q_i) ln Q − Σ_i q_i ln I_i.

Since Σ_i q_i = 1, ln Q cancels, and

(6) ln I = Σ_i n_i Z_i ln I_i / Σ_i n_i Z_i.

Because Q has cancelled, the same I serves at every speed at which P3 holds. Equivalently, I is the product of the factors I_i raised to the powers q_i: a geometric mean weighted by electrons.

The argument also runs backwards. If (6) holds, then ln(Q/I) = Σ_i q_i ln(Q/I_i), and inserting this into (5) returns (4), which is the sum (1) with Bethe cross sections. Under P3, additivity and the logarithmic rule are therefore equivalent.

**Numerical illustration: phosphorus in SiGe with a germanium fraction of 0.3**

Take a bare phosphorus nucleus with z = 15, mass 30.974 amu and kinetic energy E = 3000 MeV. The target atoms have Z_Si = 14, Z_Ge = 32, A_Si = 28.085 amu and A_Ge = 72.63 amu. Three parameters of this model alloy are assumed: I_Si = 170 eV, I_Ge = 350 eV and N_f = 4.8 × 10²² atoms per cm³. The results below are those of the model.

*Speed.* For an ion of mass M, γ = 1 + E/(Mc²) = 1.104 and β = √(1 − 1/γ²) = 0.424. The Bethe formula treats the ion as a weak perturbation, which requires a small zα/β, where α is the fine-structure constant. Here zα/β = 0.258. The two common factors are K = 0.06392 eV nm² and Q = 186.8 keV.

*Mean excitation energy.* The alloy has 19.4 electrons per atom on average. The electron fractions are q_Si = 0.505 and q_Ge = 0.495, so germanium has a larger share of the electrons than of the atoms. Rule (6) gives

I = exp[q_Si ln(I_Si/eV) + q_Ge ln(I_Ge/eV)] eV = 243 eV.

Weighting the logarithms with atomic fractions instead would give 211 eV, which is too low.

*Stopping power.* From (3), S_Si = 6.266 eV nm² and S_Ge = 12.84 eV nm². The sum (1) has these terms:

- silicon: N_Si S_Si = 210.5 eV/nm
- germanium: N_Ge S_Ge = 185.0 eV/nm
- alloy: −dE/dx = 395.5 eV/nm

Formula (5), with the single value I, gives 395.5 eV/nm, as the equivalence demands.

*Mass stopping power.* The weight fractions are w_Si = 0.474 and w_Ge = 0.526. The pure elements have mass stopping powers of 1344 and 1065 MeV cm²/g. Rule (2) gives 1197 MeV cm²/g for the alloy. Multiplied by the model density ρ = 3.30 g/cm³, this returns the same −dE/dx.

*At an implant energy.* For phosphorus at 100 keV, Q is 7.08 eV, below both I_Si and I_Ge. The logarithms in (3) are then negative, and the formula would make the ion gain energy: P3 is violated, and (3) to (6) cannot be used to calculate the stopping power. Rules (1) and (2) do not rest on P3. Under P1 and P2 they still give the stopping power of the alloy, once S_Si and S_Ge are known at that energy.